# Oxide Charges as an Equivalent Interface Sheet for Screened Two-Dimensional Carriers: test program

```python
# Result under test: random charges of volume density N filling an oxide
# half-space relax the momentum of completely screened, degenerate,
# parabolic-band 2D carriers (lowest Born order) like an interfacial sheet
# of density N/(pi*kF).
# kF: Fermi wavevector; q = 2 kF sin(angle/2): momentum transfer;
# q_TF: screening wavevector; g: spin times valley degeneracy.
# Unless SI is stated, lengths are in 1/kF and energies in Fermi energies.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import jv, jvp, yv, yvp

pi = np.pi
e, hbar, kB = const.e, const.hbar, const.k

# Example inputs in SI
g = 4
mass = 0.5 * const.m_e
carriers = 5e12 * 1e4
volume_density = 1e18 * 1e6
eps_ox, eps_top = 4.0, 1.0
thickness = 30e-9
offset = 0.3e-9
eps_mean = 0.5 * (eps_ox + eps_top) * const.epsilon_0
dos = g * mass / (2 * pi * hbar**2)
kF = np.sqrt(4 * pi * carriers / g)
fermi_energy = (hbar * kF)**2 / (2 * mass)
q_TF = e**2 * dos / (2 * eps_mean)
screen = q_TF / kF

# Angular quadrature on 0..pi, with nodes crowded towards small angles
x, w = np.polynomial.legendre.leggauss(200)
unit, unit_w = (x + 1) / 2, w / 2
angle = pi * unit**3
angle_w = unit_w * 3 * pi * unit**2
transfer = 2 * np.sin(angle / 2)
relax_w = angle_w * (1 - np.cos(angle))


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# --- Potential at the layer, from Poisson's equation on a grid ---
def layer_potential(q, depth, q_screen, oxide_length):
    h = 0.005
    n_top, n_ox = round(15 / h), round(oxide_length / h)
    eps = np.concatenate([np.full(n_top, eps_top), np.full(n_ox, eps_ox)])
    diagonal = (eps[:-1] + eps[1:]) * (1 / h**2 + q**2 / 2)
    layer = n_top - 1
    diagonal[layer] += (eps_ox + eps_top) * q_screen / h
    bands = np.zeros((3, diagonal.size))
    bands[0, 1:] = -eps[1:-1] / h**2
    bands[1] = diagonal
    bands[2, :-1] = -eps[1:-1] / h**2
    source = np.zeros(diagonal.size)
    source[layer + round(depth / h)] = 1 / h
    return solve_banded((1, 1), bands, source)[layer]


for q, depth, qs in [(0.8, 0.7, 0.0), (0.8, 0.7, 3.0), (1.7, 0.4, 9.0)]:
    formula = np.exp(-q * depth) / ((eps_ox + eps_top) * (q + qs))
    assert close(layer_potential(q, depth, qs, 15.0), formula, 1e-3)
gated = layer_potential(0.8, 0.7, 1e5, 1.5) * (eps_ox + eps_top) * 1e5
assert close(gated, np.sinh(0.8 * 0.8) / np.sinh(0.8 * 1.5), 1e-3)


# --- Static polarization divided by the density of states ---
def chemical_potential(temp):
    return temp * np.log(np.expm1(1 / temp))


def thermal_slope(energy, temp):
    mu = chemical_potential(temp)
    return 1 / (4 * temp * np.cosh((energy - mu) / (2 * temp))**2)


def polarization(q, temp):
    q = np.asarray(q, dtype=float)[..., None]
    level = q**2 / 4 * (1 - unit**2)
    loss = thermal_slope(level, temp) * unit**2 * q**2 / 2
    filling = 1 / (1 + np.exp(-chemical_potential(temp) / temp))
    return filling - np.sum(unit_w * loss, axis=-1)


def polarization_from_states(q, temp):
    step = 0.02
    k = np.arange(-4 + step / 2, 4, step)
    kx, ky = np.meshgrid(k, k, indexing="ij")
    mu = chemical_potential(temp)

    def occupation(kx_shifted):
        return 1 / (1 + np.exp((kx_shifted**2 + ky**2 - mu) / temp))
    change = occupation(kx - q / 2) - occupation(kx + q / 2)
    return np.sum(change / (2 * kx * q)) * step**2 / pi


assert close(polarization_from_states(1.0, 0.05), 1.0, 1e-5)
assert close(polarization_from_states(1.5, 0.05), 1.0, 1e-3)
for q in (1.0, 3.0):
    assert close(polarization_from_states(q, 0.05),
                 float(polarization(q, 0.05)), 1e-4)

# --- Random charges: squared matrix elements add (q = 1) ---
rng = np.random.default_rng(7)
samples, count, box_depth = 4000, 300, 6.0
along = rng.uniform(0, 6 * pi, (samples, count))
below = rng.uniform(0, box_depth, (samples, count))
amplitude = np.sum(np.exp(1j * along - below), axis=1)
random_sum = np.mean(np.abs(amplitude)**2)
# Tolerance: five standard errors of an average over 4000 samples
assert close(random_sum, count / (2 * box_depth), 0.08)


# --- Equivalence by explicit integration over depth ---
def depth_rate(depth, k, qs):
    q = k * transfer
    return np.sum(relax_w * np.exp(-2 * q * depth) / (1 + q / qs)**2)


for k in (0.3, 0.9):
    filled = quad(depth_rate, 0, np.inf, args=(k, 1e6), limit=200)[0]
    assert close(filled / depth_rate(0, k, 1e6), 1 / (pi * k), 1e-4)
first_moment = quad(lambda z: z * depth_rate(z, 1.0, 1e6),
                    0, np.inf, limit=200)[0]
norm = quad(depth_rate, 0, np.inf, args=(1.0, 1e6), limit=200)[0]
mean_depth = first_moment / norm
assert close(mean_depth, pi / 8, 1e-3)


# Factor by which the equivalent sheet differs from N/(pi*kF)
def sheet_factor(weight, depth_sum):
    return pi * np.sum(relax_w * weight * depth_sum) / np.sum(
        relax_w * weight)


half_space = 1 / (2 * transfer)
finite_factor = sheet_factor(1 / (transfer + screen)**2, half_space)
slope = 4 * (8 / (3 * pi) - pi / 4)
strong = 400.0
numeric_slope = strong * (
    sheet_factor(1 / (transfer + strong)**2, half_space) - 1)
assert close(numeric_slope, slope, 0.03)


# --- Total rate: equivalent sheet grows with the logarithm of thickness ---
def total_rate_sheet(slab):
    depth_sum = (1 - np.exp(-2 * transfer * slab)) / (2 * transfer)
    return np.sum(angle_w * depth_sum) / pi


growth = total_rate_sheet(400.0) - total_rate_sheet(200.0)
assert close(growth, np.log(2) / (2 * pi), 1e-3)


# --- Mobility in SI from the golden rule ---
def mobility(k, permittivity, density, filled):
    q = k * transfer
    potential = e**2 / (2 * permittivity * q + e**2 * dos)
    depth_sum = 1 / (2 * q) if filled else 1.0
    rate = density * mass / (pi * hbar**3) * np.sum(
        relax_w * potential**2 * depth_sum)
    return e / (mass * rate)


n_eq = volume_density / (pi * kF)
mobility_complete = g**2 * e * kF / (4 * pi * hbar * volume_density)
tiny = eps_mean * 1e-6
assert close(mobility(kF, tiny, volume_density, True),
             mobility_complete, 1e-4)
assert close(mobility(kF, tiny, n_eq, False), mobility_complete, 1e-4)
mobility_finite = mobility(kF, eps_mean, volume_density, True)
density_gain = mobility(2 * kF, eps_mean, volume_density,
                        True) / mobility_finite


# --- Transport cross-section from the radial Schroedinger equation ---
# strength 1 is a unit charge with potential exp(-q*depth)/dos at every q;
# positive repels. The static polarization falls below dos beyond 2 kF, so
# the strength-1 wave/Born ratios are not those of a linearly screened charge.
def wave_cross_section(depth, strengths, l_max=9):
    n, end, phases = len(strengths), 60.0, []
    for l in range(l_max + 1):
        def equation(r, y):
            barrier = strengths * 2 / g * depth / (r*r + depth**2)**1.5
            psi, slope_psi = y[:n], y[n:]
            bend = -slope_psi / r - (1 - l*l / (r*r) - barrier) * psi
            return np.concatenate([slope_psi, bend])
        start = 0.02 * l if l else 0.001
        initial = np.concatenate([np.ones(n), np.full(n, l / start)])
        y = solve_ivp(equation, (start, end), initial, method="DOP853",
                      rtol=1e-9, atol=1e-11).y[:, -1]
        psi, slope_psi = y[:n], y[n:]
        phases.append(np.arctan(
            (psi * jvp(l, end) - slope_psi * jv(l, end))
            / (psi * yvp(l, end) - slope_psi * yv(l, end))))
    return 4 * np.sum(np.sin(np.diff(np.array(phases), axis=0))**2, axis=0)


weak = 0.02
waves = wave_cross_section(mean_depth, np.array([weak, -weak, 1.0, -1.0]))
born_unit = (4 * pi / g)**2 / (4 * pi) * np.sum(
    relax_w * np.exp(-2 * transfer * mean_depth))
# Averaging both signs removes the third-order term of the Born series
assert close((waves[0] + waves[1]) / 2, weak**2 * born_unit, 4e-3)
repulsive_ratio, attractive_ratio = waves[2:] / born_unit
friedel_ratio = np.sin(pi / g)**2 / (pi / g)**2


# --- Temperature, with finite screening ---
def thermal_result(temp):
    mu = chemical_potential(temp)
    low, high = max(0.0, mu - 25 * temp), max(mu, 0.0) + 25 * temp
    energy = low + (high - low) * unit
    q = np.sqrt(energy)[:, None] * transfer
    weight = relax_w / (q + screen * polarization(q, temp))**2
    sheet_rate = np.sum(weight, axis=1)
    filled_rate = np.sum(weight / (2 * q), axis=1)
    average = (high - low) * unit_w * energy * thermal_slope(energy, temp)
    tau_sheet = np.sum(average / sheet_rate)
    tau_filled = np.sum(average / filled_rate)
    return pi * tau_sheet / tau_filled, tau_filled


cold_limit = 1 / np.sum(relax_w * half_space / (transfer + screen)**2)
check_factor, check_tau = thermal_result(0.01)
# Tolerance: the leading thermal correction is linear in temperature
assert close(check_factor, finite_factor, 0.02)
assert close(check_tau, cold_limit, 0.05)
fermi_temperature = fermi_energy / kB
factor_4, tau_4 = thermal_result(4 / fermi_temperature)
factor_300, tau_300 = thermal_result(300 / fermi_temperature)

# --- Other neglected effects ---
t = thickness * kF
gate_sum = (1 / np.tanh(transfer * t) / (2 * transfer)
            - t / (2 * np.sinh(transfer * t)**2))
gate_factor = sheet_factor(np.ones_like(transfer), gate_sum)
offset_weight = np.exp(-2 * transfer * offset * kF)
offset_factor = sheet_factor(offset_weight, half_space)
offset_rate = np.sum(relax_w * offset_weight * half_space) / np.sum(
    relax_w * half_space)
local_field = transfer / (g * np.sqrt(transfer**2 + 1))
field_weight = 1 / (1 - local_field)**2
exchange_factor = sheet_factor(field_weight, half_space)
exchange_rate = np.sum(relax_w * field_weight * half_space) / np.sum(
    relax_w * half_space)
bohr = 4 * pi * eps_mean * hbar**2 / (mass * e**2)
r_s = 1 / (bohr * np.sqrt(pi * carriers))
oxide_field = e * volume_density * thickness / (eps_ox * const.epsilon_0)
tau = mobility_complete * mass / e


def show(label, value, unit_name="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


show("effective mass", mass / const.m_e, "m_e")
show("degeneracy g", g)
show("carrier density", carriers * 1e-4, "cm^-2")
show("oxide charge density N", volume_density * 1e-6, "cm^-3")
show("relative permittivity, oxide", eps_ox)
show("relative permittivity, top", eps_top)
show("oxide thickness", thickness * 1e9, "nm")
show("kF", kF * 1e-9, "nm^-1")
show("Fermi energy", fermi_energy / e * 1e3, "meV")
show("Fermi temperature", fermi_temperature, "K")
show("q_TF", q_TF * 1e-9, "nm^-1")
show("q_TF/(2 kF)", screen / 2)
show("equivalent sheet N/(pi kF)", n_eq * 1e-4, "cm^-2")
show("equivalent sheet N/(pi kF)", n_eq * 1e-18, "nm^-2")
show("mean depth of relaxing charges", mean_depth / kF * 1e9, "nm")
show("relaxation time, complete screening", tau * 1e12, "ps")
show("mobility, complete screening", mobility_complete * 1e4, "cm2/Vs")
show("mobility, finite screening, T=0", mobility_finite * 1e4, "cm2/Vs")
show("mobility gain at 4x carrier density", density_gain)
show("kF times mean free path", 2 * fermi_energy * tau / hbar)
print("Factors on the equivalent sheet N/(pi kF):")
show("  finite screening, T=0", finite_factor)
show("  finite screening, first-order formula", 1 + slope / screen)
show("  finite screening, 4 K", factor_4)
show("  finite screening, 300 K", factor_300)
show("  finite oxide with metal gate", gate_factor, digits=5)
show("  channel offset 0.3 nm", offset_factor)
show("  Hubbard local field", exchange_factor)
show("  total rate instead, 30 nm slab", pi * total_rate_sheet(t))
print("Other sizes:")
show("  charge-limited mobility, 4 K",
     mobility_finite * tau_4 / cold_limit * 1e4, "cm2/Vs")
show("  charge-limited mobility, 300 K",
     mobility_finite * tau_300 / cold_limit * 1e4, "cm2/Vs")
show("  half-space rate factor, offset", offset_rate)
show("  half-space rate factor, local field", exchange_rate)
show("  r_s", r_s, digits=3)
show("  wave/Born rate at mean depth, repulsive", repulsive_ratio, digits=3)
show("  wave/Born rate at mean depth, attractive", attractive_ratio,
     digits=3)
show("  s-wave Friedel/Born rate, sheet", friedel_ratio, digits=3)
show("  largest oxide field from charges", oxide_field * 1e-8, "MV/cm", 3)
show("  voltage shift from charges", oxide_field * thickness / 2, "V", 3)
show("Test: random sum / sum of squares",
     random_sum / (count / (2 * box_depth)))
show("Test: weak-wave / golden-rule rate",
     (waves[0] + waves[1]) / 2 / (weak**2 * born_unit), digits=5)
print("no test failed")
```

Output:

```
effective mass: 0.5 m_e
degeneracy g: 4
carrier density: 5e+12 cm^-2
oxide charge density N: 1e+18 cm^-3
relative permittivity, oxide: 4
relative permittivity, top: 1
oxide thickness: 30 nm
kF: 0.3963 nm^-1
Fermi energy: 11.97 meV
Fermi temperature: 138.9 K
q_TF: 15.12 nm^-1
q_TF/(2 kF): 19.07
equivalent sheet N/(pi kF): 8.031e+10 cm^-2
equivalent sheet N/(pi kF): 0.0008031 nm^-2
mean depth of relaxing charges: 0.9908 nm
relaxation time, complete screening: 2.179 ps
mobility, complete screening: 7667 cm2/Vs
mobility, finite screening, T=0: 8308 cm2/Vs
mobility gain at 4x carrier density: 2.159
kF times mean free path: 79.27
Factors on the equivalent sheet N/(pi kF):
  finite screening, T=0: 1.007
  finite screening, first-order formula: 1.007
  finite screening, 4 K: 0.9944
  finite screening, 300 K: 0.4994
  finite oxide with metal gate: 0.99854
  channel offset 0.3 nm: 1.033
  Hubbard local field: 0.9812
  total rate instead, 30 nm slab: 2.566
Other sizes:
  charge-limited mobility, 4 K: 7901 cm2/Vs
  charge-limited mobility, 300 K: 1310 cm2/Vs
  half-space rate factor, offset: 0.6923
  half-space rate factor, local field: 1.582
  r_s: 9.54
  wave/Born rate at mean depth, repulsive: 0.674
  wave/Born rate at mean depth, attractive: 1.11
  s-wave Friedel/Born rate, sheet: 0.811
  largest oxide field from charges: 1.36 MV/cm
  voltage shift from charges: 2.04 V
Test: random sum / sum of squares: 1.003
Test: weak-wave / golden-rule rate: 0.99994
no test failed
```
